# Directional Compton Profiles of the Hydrogenic 2p0 State: test program

```python
"""Directional Compton profiles of the hydrogenic 2p0 state (atomic units).

Result under test, with a = Z/2, A = a^2 + q^2, theta = angle to the z axis:
  J_par(q)  = 128 a^7 q^2 / (5 pi A^5)            (along z, zero at q = 0)
  J_perp(q) = 16 a^7 / (5 pi A^4)                 (across z)
  J(q,theta) = cos^2(theta) J_par + sin^2(theta) J_perp
  J_avg(q)  = 32 a^7 (a^2 + 5 q^2) / (15 pi A^5)  (average over directions)
q is the momentum component along the chosen direction.
The reference side starts from the position-space wavefunction:
  J = (1/2pi) * integral over lines of |integral ds exp(-i q s) psi|^2.
"""
import numpy as np
from scipy.integrate import quad, dblquad
from scipy.optimize import minimize_scalar
from scipy.constants import hbar, physical_constants

pi = np.pi


def psi_2p0(z, r, a):
    return np.sqrt(a**5 / pi) * z * np.exp(-a * r)


def psi_2s(z, r, a):
    return np.sqrt(a**3 / pi) * (1 - a * r) * np.exp(-a * r) + 0 * z


def psi_hybrid(z, r, a):
    return (psi_2s(z, r, a) + psi_2p0(z, r, a)) / np.sqrt(2)


def half_axis(count, length):
    """Gauss nodes on (0, length), crowded towards the origin."""
    x, w = np.polynomial.legendre.leggauss(count)
    t = (x + 1) / 2
    return length * t**2, length * t * w


def line_transforms(psi, q, theta, a):
    """Fourier integrals along all lines parallel to the chosen direction."""
    length = 36 / a
    # unequal halves: a zero by symmetry is not built into the grid
    s_pos, w_pos = half_axis(200, length)
    s_neg, w_neg = half_axis(180, length)
    s = np.concatenate([-s_neg, s_pos])
    ws = np.concatenate([w_neg, w_pos])
    rho, w_rho = half_axis(120, length)
    n_ang = 8
    ang = 2 * pi * (np.arange(n_ang) + 0.5) / n_ang
    u = rho[None, :, None] * np.cos(ang)[:, None, None]
    z = s[None, None, :] * np.cos(theta) - u * np.sin(theta)
    r = np.sqrt(s[None, None, :]**2 + rho[None, :, None]**2)
    lines = psi(z, r, a) @ (ws * np.exp(-1j * q * s))
    area = (w_rho * rho)[None, :] * 2 * pi / n_ang
    return lines, area


def profile_def(q, theta, a, psi=psi_2p0):
    lines, area = line_transforms(psi, q, theta, a)
    return float(np.sum(area * np.abs(lines)**2) / (2 * pi))


def amplitude_def(p, theta, a):
    lines, area = line_transforms(psi_2p0, p, theta, a)
    return np.sum(area * lines) / (2 * pi)**1.5


def amplitude(p, theta, a):
    return (-1j * np.sqrt(128) / pi * a**3.5 * p * np.cos(theta)
            / (a**2 + p**2)**3)


def j_par(q, a):
    return 128 * a**7 * q**2 / (5 * pi * (a**2 + q**2)**5)


def j_perp(q, a):
    return 16 * a**7 / (5 * pi * (a**2 + q**2)**4)


def j_avg(q, a):
    return 32 * a**7 * (a**2 + 5 * q**2) / (15 * pi * (a**2 + q**2)**5)


def average_def(q, a):
    """Average of the position-space profiles over directions."""
    c, w = np.polynomial.legendre.leggauss(5)
    vals = [profile_def(q, np.arccos(ci), a) for ci in c]
    return float(np.dot(w, vals) / 2)


def average_radial(q, a):
    """Profile of the spherically averaged momentum density."""
    def integrand(p):
        density = 128 * a**7 * p**2 / (3 * pi**2 * (a**2 + p**2)**6)
        return 2 * pi * p * density
    return quad(integrand, abs(q), np.inf, epsabs=1e-12, epsrel=1e-11)[0]


# Momentum amplitude, angular law and spherical average for two charges
err_amp = err_dir = err_avg = 0.0
for charge in (1.0, 3.0):
    a_t = charge / 2
    for x in (0.0, 0.3, 0.8, 2.0):
        q = x * a_t
        for theta in (0.0, 0.7, pi / 3, pi / 2):
            formula = (np.cos(theta)**2 * j_par(q, a_t)
                       + np.sin(theta)**2 * j_perp(q, a_t))
            err_dir = max(err_dir, abs(profile_def(q, theta, a_t) - formula))
            err_amp = max(err_amp, abs(amplitude_def(q, theta, a_t)
                                       - amplitude(q, theta, a_t)))
        avg = average_def(q, a_t)
        err_avg = max(err_avg, abs(avg - average_radial(q, a_t)),
                      abs(avg - j_avg(q, a_t)))
assert err_amp < 1e-6
assert err_dir < 1e-6
assert err_avg < 1e-6

# Worked example: Z = 1
Z = 1.0
a = Z / 2

# Zero of the axial profile, and its loss when reflection symmetry is broken
zero_value = profile_def(0.0, 0.0, a)
hybrid_zero = profile_def(0.0, 0.0, a, psi_hybrid)
s_zero = profile_def(0.0, 0.0, a, psi_2s)
assert zero_value < 1e-10
assert hybrid_zero > 0.1
assert abs(hybrid_zero - s_zero / 2) < 1e-6

# Peak of the axial profile, located on the position-space side
peak = minimize_scalar(lambda q: -profile_def(q, 0.0, a),
                       bounds=(0.1 * a, a), method="bounded",
                       options={"xatol": 1e-7})
assert abs(peak.x - a / 2) < 1e-4
assert abs(-peak.fun - j_par(a / 2, a)) < 1e-6

# Common crossing of all directional profiles
q_cross = a / np.sqrt(7)
crossing = [profile_def(q_cross, t, a) for t in (0.0, 0.5, 1.0, pi / 2)]
assert max(crossing) - min(crossing) < 1e-6

# Large-momentum ratio, from the position-space side at a finite q
q_big = 4 * a
ratio_big = profile_def(q_big, 0.0, a) / profile_def(q_big, pi / 2, a)
assert abs(ratio_big - 8 * q_big**2 / (a**2 + q_big**2)) < 1e-3

# Flat top: the next term changes the leading deficit by about 4 percent here
q_flat = a / 10
deficit = 1 - average_def(q_flat, a) / average_def(0.0, a)
leading = 10 * (q_flat / a)**4
assert abs(deficit / leading - 1) < 0.05

# Norms and second moments; gradients in position space give the reference
norms = [quad(f, -np.inf, np.inf, args=(a,))[0]
         for f in (j_par, j_perp, j_avg)]
assert max(abs(n - 1) for n in norms) < 1e-7
m_par = quad(lambda q: q**2 * j_par(q, a), -np.inf, np.inf)[0]
m_perp = quad(lambda q: q**2 * j_perp(q, a), -np.inf, np.inf)[0]


def grad_z_sq(c, r):
    slope = np.sqrt(a**5 / pi) * np.exp(-a * r) * (1 - a * r * c**2)
    return 2 * pi * r**2 * slope**2


def grad_x_sq(c, r):
    # cos^2 of the azimuth integrates to pi
    slope = np.sqrt(a**5 / pi) * np.exp(-a * r) * a * r * c
    return pi * r**2 * slope**2 * (1 - c**2)


g_z = dblquad(grad_z_sq, 0, 40 / a, -1, 1)[0]
g_x = dblquad(grad_x_sq, 0, 40 / a, -1, 1)[0]
assert abs(m_par - g_z) < 1e-6 and abs(m_perp - g_x) < 1e-6
assert abs(g_z - 3 * a**2 / 5) < 1e-6 and abs(g_x - a**2 / 5) < 1e-6

p_unit = hbar / physical_constants["Bohr radius"][0]

print("Momenta in hbar/a0, profiles in a0/hbar")
print(f"Nuclear charge Z = {Z:.0f}, a = Z/2 = {a:.3f} 1/a0")
print("Closed forms:")
print("   q        J_par     J_perp    J_avg")
for q in (0.0, 0.1, q_cross, 0.25, 0.5, 1.0):
    print(f"{q:8.5f}  {j_par(q, a):8.5f}  {j_perp(q, a):8.5f}"
          f"  {j_avg(q, a):8.5f}")
print("Same columns from the position-space wavefunction:")
for q in (0.0, 0.25, 0.5):
    print(f"{q:8.5f}  {profile_def(q, 0.0, a):8.5f}"
          f"  {profile_def(q, pi / 2, a):8.5f}  {average_def(q, a):8.5f}")
print(f"J at q = 0, 60 degrees from axis: "
      f"{profile_def(0.0, pi / 3, a):.5f} a0/hbar")
print(f"Peak of J_par: q = {peak.x:.4f} hbar/a0, J = {-peak.fun:.5f} a0/hbar")
print(f"Peak momentum in SI: {peak.x * p_unit:.4e} kg m/s")
print(f"Common crossing: q = {q_cross:.5f} hbar/a0, "
      f"J = {crossing[0]:.5f} a0/hbar")
print(f"J_par/J_perp at q = {q_big:.1f} hbar/a0: {ratio_big:.4f}")
print(f"Flat top at q = {q_flat:.3f} hbar/a0: relative drop {deficit:.3e}, "
      f"leading term {leading:.3e}")
print(f"Norms of J_par, J_perp, J_avg: "
      f"{norms[0]:.6f} {norms[1]:.6f} {norms[2]:.6f}")
print(f"<p_z^2> = {m_par:.5f}, <p_x^2> = {m_perp:.5f}, "
      f"<p^2> = {m_par + 2 * m_perp:.5f} (hbar/a0)^2")
print(f"Axial J at q = 0: 2s {s_zero:.5f}, "
      f"2s-2p0 hybrid {hybrid_zero:.5f} a0/hbar")
print(f"Largest error, momentum amplitude: {err_amp:.1e} (a0/hbar)^(3/2)")
print(f"Largest error, directional profiles: {err_dir:.1e} a0/hbar")
print(f"Largest error, spherical average: {err_avg:.1e} a0/hbar")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Momenta in hbar/a0, profiles in a0/hbar
Nuclear charge Z = 1, a = Z/2 = 0.500 1/a0
Closed forms:
   q        J_par     J_perp    J_avg
 0.00000   0.00000   2.03718   1.35812
 0.10000   0.53581   1.74139   1.33953
 0.18898   1.19416   1.19416   1.19416
 0.25000   1.33509   0.83443   1.00132
 0.50000   0.50930   0.12732   0.25465
 1.00000   0.02086   0.00326   0.00913
Same columns from the position-space wavefunction:
 0.00000   0.00000   2.03718   1.35812
 0.25000   1.33509   0.83443   1.00132
 0.50000   0.50930   0.12732   0.25465
J at q = 0, 60 degrees from axis: 1.52789 a0/hbar
Peak of J_par: q = 0.2500 hbar/a0, J = 1.33509 a0/hbar
Peak momentum in SI: 4.9821e-25 kg m/s
Common crossing: q = 0.18898 hbar/a0, J = 1.19416 a0/hbar
J_par/J_perp at q = 2.0 hbar/a0: 7.5294
Flat top at q = 0.050 hbar/a0: relative drop 9.610e-04, leading term 1.000e-03
Norms of J_par, J_perp, J_avg: 1.000000 1.000000 1.000000
<p_z^2> = 0.15000, <p_x^2> = 0.05000, <p^2> = 0.25000 (hbar/a0)^2
Axial J at q = 0: 2s 2.71624, 2s-2p0 hybrid 1.35812 a0/hbar
Largest error, momentum amplitude: 2.9e-13 (a0/hbar)^(3/2)
Largest error, directional profiles: 6.4e-14 a0/hbar
Largest error, spherical average: 1.8e-14 a0/hbar
ALL CHECKS PASSED
```
